# Choosing the Sampling Density for Very Early Oxide Breakdown

## The setting and the result

A simulation of oxide breakdown that places defects at random has a setting that matters greatly at early times: the defect density at which configurations are drawn. At the physical density almost no draw breaks down. At a higher density failures are frequent, but each must carry a likelihood weight. This setting belongs to the statistical part of a calculation; electronic-structure work can supply inputs such as barriers and defect energies.

For early times in the model defined below, the recommended choice is to draw the device's density from a law tilted towards high values, make one randomly chosen breakdown path defective, and leave all other cells at the drawn density. If $X$ is the number of complete paths in the resulting device, the failure probability is

$$F=W\,E_Q\!\left[\frac1X\right],\qquad W=K\,E[p^n]. \tag{1}$$

Here $K$ is the number of possible paths, $n$ the number of defects in a path, $p$ the probability that a cell is defective, and $Q$ the sampling law. The unlabelled average $E$ is over the physical law. Equation (1) holds at any density in the model, and its relative variance vanishes as the density goes to zero. Raising the density in every cell also preserves $F$, but can need an impractical number of draws.

## The model

The oxide is divided into cubic cells, in $n$ layers of $N$ columns, so there are $M=nN$ cells. The lateral boundaries are periodic. A cell holds at most one defect. Within one device all cells are independent and have the same $p$; the defect density is $p$ divided by the cell volume.

Devices differ. Their values of $p$ follow a Beta law,

$$f(p)=\frac{p^{a-1}(1-p)^{b-1}}{B(a,b)},\qquad \bar p=\frac{a}{a+b},$$

where $B$ is the Beta function. For $\bar p\ll1$ the relative standard deviation of $p$ is close to $1/\sqrt a$.

Breakdown means that at least one directed path is complete. Such a path has one defective cell in each layer, and successive cells touch by a face, an edge or a corner. There are $N$ starting cells and nine choices at each of the $n-1$ steps, hence

$$K=N\,9^{n-1}.$$

Call the set of failing configurations $\mathcal B$; it is the set with $X\ge1$.

## Why weights preserve the probability

Let $P(\omega)$ be the physical probability of configuration $\omega$ and $Q(\omega)$ its probability under the sampling law. With $w=P/Q$,

$$E_Q[1_{\mathcal B}w]=\sum_{\omega\in\mathcal B}Q(\omega)\frac{P(\omega)}{Q(\omega)}=\sum_{\omega\in\mathcal B}P(\omega)=F. \tag{2}$$

The cancellation needs $Q(\omega)>0$ for every failing configuration with $P(\omega)>0$. A failure that the sampling law cannot produce is lost, and no weight restores it.

Equation (2) fixes the mean and says nothing about the scatter. A limit on the scatter follows from the Cauchy–Schwarz inequality:

$$F^2=\left(E_Q[1_{\mathcal B}\,1_{\mathcal B}w]\right)^2\le Q(\mathcal B)\,E_Q[1_{\mathcal B}w^2].$$

The relative second moment $E_Q[1_{\mathcal B}w^2]/F^2$ is therefore at least $1/Q(\mathcal B)$. A good setting makes failures common and also keeps their weights nearly equal.

## Raising the density everywhere

Take first a fixed $p$ and draw every cell with probability $q$. A configuration with $k$ defects has weight

$$w=\left(\frac pq\right)^k\left(\frac{1-p}{1-q}\right)^{M-k}.$$

Since $Qw^2=P^2/Q$, the second moment is

$$E_Q[1_{\mathcal B}w^2]=\sum_{\omega\in\mathcal B}\left(\frac{p^2}{q}\right)^k\left(\frac{(1-p)^2}{1-q}\right)^{M-k}.$$

The two brackets do not add to one. Divide each by their sum $C$ to turn them into probabilities $p'$ and $1-p'$:

$$C=\frac{p^2}{q}+\frac{(1-p)^2}{1-q}=1+\frac{(q-p)^2}{q(1-q)},\qquad p'=\frac{p^2}{qC}.$$

There are $M$ factors in each term, so

$$E_Q[1_{\mathcal B}w^2]=C^M F(p'), \tag{3}$$

where $F(p')$ is the failure probability at fixed cell probability $p'$.

In the low-density limit $F(p)\simeq Kp^n$, $C\to1/(1-q)$ and $p'\to p^2(1-q)/q$. Inserting these in (3) and dividing by $K^2p^{2n}$ gives

$$\frac{E_Q[1_{\mathcal B}w^2]}{F^2}\to R(q)=\frac{1}{K\,q^n(1-q)^{M-n}}. \tag{4}$$

The minimum follows from

$$\frac{d\ln R}{dq}=-\frac nq+\frac{M-n}{1-q}=0\quad\Rightarrow\quad q=\frac nM.$$

The best uniform setting thus puts, on average, $n$ defects in the whole device, just enough for one path. They are seldom arranged as a path. For $M\gg n$, the factor $(1-n/M)^{-(M-n)}$ tends to $e^n$, and $M/n=N$, so

$$R_{\min}\simeq\frac{e^nN^n}{N9^{n-1}}=e^n\left(\frac N9\right)^{n-1}.$$

In this limit, $Mp\ll1$, the cost for $n>1$ grows with device area. Making failures common by a larger $q$ does not help, because the factor $(1-q)^{-(M-n)}$ then grows exponentially.

A strip of 15 cells, with three layers, five columns and three choices per step, can be enumerated completely. It has $K=45$. At very low $p$ the numerical minimum lies at $q=0.200$, equal to $n/M$, with a relative second moment of 40.4. At $p=0.02$ and $q=0.2$, the weighted estimate is $(3.33\pm0.04)\times10^{-4}$, against an enumerated $3.42\times10^{-4}$. The difference is about two standard errors.

## Planting one path

Now choose one of the $K$ paths uniformly, make its $n$ cells defective, and fill the rest at the physical $p$. If the chosen path is $\gamma$, a configuration containing it has probability $P(\omega)/p^n$, because the $n$ factors $p$ for the planted cells are absent. Configurations without $\gamma$ have probability zero. Averaging over the choice of path gives

$$Q_p(\omega)=\frac1K\sum_{\gamma\subset\omega}\frac{P_p(\omega)}{p^n}=\frac{X(\omega)}{Kp^n}P_p(\omega). \tag{5}$$

Each complete path is one way in which the same device could have been drawn, hence the factor $X$. On failures the weight is $Kp^n/X$. Every directed failure has $X\ge1$, so the support condition is met.

The device's density must also be sampled. Early failures come mostly from devices with high $p$, since their chance of failure grows as $p^n$. Use this factor to tilt the density law:

$$g(p)=\frac{p^nf(p)}{E[p^n]}.$$

Multiplying a Beta$(a,b)$ density by $p^n$ changes the exponent $a-1$ to $a+n-1$, so $g$ is Beta$(a+n,b)$. The complete weight is

$$w=\frac{f(p)P_p(\omega)}{g(p)Q_p(\omega)}=\frac{E[p^n]}{p^n}\,\frac{Kp^n}{X}=\frac WX. \tag{6}$$

The factors $p^n$ cancel. Every draw fails, so averaging (6) gives (1). The required moment follows from the ratio of Beta functions:

$$E[p^n]=\frac{B(a+n,b)}{B(a,b)}=\prod_{i=0}^{n-1}\frac{a+i}{a+b+i}. \tag{7}$$

The strip tests (6) where several paths often coexist. With $a=4$ and $\bar p=0.15$, enumeration and integration over the density give $F=0.1241$. Weighted sampling gives $0.1247\pm0.0003$, about 1.6 standard errors higher. Leaving out $1/X$ would give $W=0.2553$, about twice the true value.

## How many draws are needed

Since $X\ge1$, no weight exceeds $W$. Hence $E_Q[w^2]\le W E_Q[w]=WF$, and

$$\frac{\mathrm{Var}_Q(w)}{F^2}\le\frac WF-1. \tag{8}$$

To bound $F$ from below, count pairs of complete paths. For $X\ge1$,

$$1-\left[X-\frac{X(X-1)}2\right]=\frac{(X-1)(X-2)}2\ge0.$$

For $X=0$ the square bracket vanishes, as does the failure indicator. Also, the indicator never exceeds $X$. Averaging over the physical law, with $S_2=E[X(X-1)/2]$, yields

$$W-S_2\le F\le W. \tag{9}$$

When $S_2<W$, (8) and (9) give a variance bound that does not depend on the sample:

$$\frac{\mathrm{Var}_Q(w)}{F^2}\le\frac{S_2}{W-S_2}. \tag{10}$$

For $n=3$ the leading part of $S_2$ comes from two paths that differ in one cell. A given path has eight alternatives for its top cell and eight for its bottom cell. For the middle cell, consider one lateral direction. The nine two-step combinations give end displacements of size 0, 1 and 2 in 3, 4 and 2 cases, with 3, 2 and 1 common neighbours. The mean number is $(9+8+2)/9=19/9$. Two directions give $(19/9)^2=4.46$, and removing the original middle cell leaves 3.46. The total is 19.46 alternatives. Each pair is counted twice, so at leading order

$$\frac{S_2}{W}\simeq9.73\,\frac{E[p^4]}{E[p^3]}\simeq9.73\,\frac{a+3}{a}\,\bar p. \tag{11}$$

This vanishes as $\bar p\to0$. A large device also has many pairs of disjoint paths; their contribution to $S_2/W$ is close to $KE[p^6]/(2E[p^3])$, which grows with area and as $\bar p^3$. Equation (11) requires this part to be small too.

If a path is planted but the density law is not tilted, the weight is $Kp^n/X$ with $p$ drawn from $f$. In the early limit $X\simeq1$, and the relative variance becomes

$$\frac{E[p^{2n}]}{E[p^n]^2}-1.$$

For $a=4$, $n=3$ and small $\bar p$, it is $(4\cdot5\cdot6\cdot7\cdot8\cdot9)/(4\cdot5\cdot6)^2-1=3.2$. This part does not vanish at early times, which is the reason for tilting the density law as well.

## Worked example: a small SiO2 gate

The example takes rough values for a thin SiO2 film under accelerated stress: thickness 3 nm, gate 64 nm by 64 nm, cells of 1 nm, and 3 V across the oxide, or 10 MV/cm. Thus $n=3$, $N=4096$, $M=12288$ and $K=4096\times81=331776$. The spread parameter is $a=4$. The mean density is chosen as $10^{18}$ cm$^{-3}$ at $10^4$ s and grows as $t^\nu$ with $\nu=0.5$.

At 10 s the density is $10^{18}\times(10^{-3})^{0.5}=3.16\times10^{16}$ cm$^{-3}$. A cell has volume $10^{-21}$ cm$^3$, so $\bar p=3.16\times10^{-5}$. From (7), with $a+b=a/\bar p\gg1$,

$$E[p^3]\simeq\frac{4\cdot5\cdot6}{4^3}\,\bar p^3=1.875\,\bar p^3=5.93\times10^{-14},$$

$$W=331776\times5.93\times10^{-14}=1.967\times10^{-8}.$$

With 2000 weighted devices at each time, the results are:

| Time (s) | $W$ | $F$ | Relative error of $F$ |
|---|---|---|---|
| $10$ | $1.967\times10^{-8}$ | $1.966\times10^{-8}$ | 0.05% |
| $10^3$ | $1.967\times10^{-5}$ | $1.956\times10^{-5}$ | 0.2% |
| $10^5$ | 0.0196 | 0.0180 | 0.7% |
| $10^6$ | 0.617 | 0.292 | 2.4% |

The errors are upper limits on the relative standard error, taken from (10), except in the last row, where (8) is used with the estimated $F$. At 10 s the sampled value lies slightly below the lower bound in (9), by less than half the tabulated error. At $10^6$ s, 3000 unweighted devices give $0.283\pm0.008$, in agreement with the weighted $0.292\pm0.007$. There $W$ is about twice $F$, so the factor $1/X$ is essential.

At early times $F\simeq W\propto\bar p^n\propto t^{n\nu}$. On a Weibull plot, $\ln[-\ln(1-F)]$ against $\ln t$, the slope is therefore $n\nu=1.5$; the first two simulated times, 10 s and 100 s, give 1.499. Between $10^5$ and $10^6$ s it is 1.28. Density spread contributes to this flattening. If paths were independent at fixed $p$, survival would be $E[(1-p^n)^K]$, or $E[e^{-Kp^n}]$ for $p^n\ll1$, which by convexity is at least $e^{-W}$, so $-\ln(1-F)\le W$. Overlap between paths makes failures cluster in fewer devices and so also lowers $-\ln(1-F)$; the two effects were not separated numerically.

For $10^6$ transistors with independent densities, the chance of at least one failure by 10 s is $1-(1-F)^{10^6}=0.0195$. If the transistors on a chip shared one density, the same convexity argument would make this chance smaller.

### Cost of each setting

For a relative standard error of 1%, the number of draws is the relative variance divided by $10^{-4}$. At 10 s unweighted sampling needs $5.1\times10^{11}$ devices.

The best uniform raise has $q=3/12288=2.4\times10^{-4}$. Equation (4) gives $4.2\times10^{10}$ draws for fixed $p$ in the limit $Mp\ll1$. Here $M\bar p=0.39$ is not very small. Keeping $p$ in $C^M\simeq\exp[M(q-p)^2/q]$ replaces $e^3$ by $\exp(3-0.78+0.05)$, and reduces the number to about $2.0\times10^{10}$ at $p=\bar p$. Unweighted sampling at this same fixed $p$ needs about $10^4/(Kp^3)=9.5\times10^{11}$. The uniform raise helps, but by a factor of less than 50.

A stronger raise, to the density where $Kq^3=1$, has $q=0.0144$ and about 177 defects per device. By (4), its relative second moment is about $e^{179}$ in the low-density limit. A finite run would almost surely miss the rare configurations that carry the mean.

With a planted path and tilted density, (10) bounds the relative variance by $5.4\times10^{-4}$, so 5.4 draws suffice by this measure. Such a short run would usually find $X=1$ throughout and simply return $W$. That is a good estimate here, because (9) brackets $F$ to 0.05%. Sampling becomes useful when that bracket is too wide for the purpose.

## What the model leaves out

Compared with real devices, a 3 nm oxide is thick for a gate as small as this one, and 10 MV/cm is a stress field near the rough intrinsic strength of SiO2. At fixed density, early $F$ is proportional to area. Real oxides also break the assumption of uniform thickness. Suppose the electrode protrudes into one cell: that cell acts as a permanent defect and opens 81 two-defect paths. An average of $NE[p^3]/E[p^2]=0.19$ such spots per device doubles $F$ at 10 s. The number needed is proportional to $\bar p$ at low density, so at still earlier times rarer spots suffice. Thin spots can therefore dominate early failure in this model, and the result is not a lifetime prediction.

The following sizes also refer to 10 s.

**Sideways paths.** A path may step between two neighbouring cells in the middle layer. For a face step, three top cells touch only the first of these cells and three bottom cells only the second; for a diagonal step, between cells that share an edge, the numbers are five and five. Each middle cell has four neighbours of each kind, so there are $4\cdot9+4\cdot25=136$ sets per column. The planted law misses them. Their leading contribution relative to $F$ is $136E[p^4]/(81E[p^3])=9\times10^{-5}$, which is negligible here but grows with density.

**Edges.** Open instead of periodic boundaries reduce the number of paths, and hence early $F$, by 3.4%.

**Cell size.** With cells of 0.75 nm and four layers, at the same thickness, area, mean defect density and $a$, $W$ falls to $2.8\times10^{-5}$ of its former value. The assumed defect size affects early failure far more than the sampling error does.

**Tunnelling.** Pairs of defects one cell short of a path have a mean number of $2.2\times10^{-4}$ per device, about $10^4$ times $F$. This counts all three positions of the missing cell, $9+25+9=43$ pairs per column; 9 of the 43 have the gap next to the emitting electrode. For a 3.1 eV barrier and a mass of 0.5 electron masses, both rough, the tunnelling factor through a 1 nm gap next to the emitting electrode is $9\times10^{-6}$. Through the full oxide it is $4\times10^{-12}$. Even after multiplying the latter by all 4096 columns, the gap factor is about 500 times larger. In the uniform field the other two gap positions see a lower barrier and have still larger factors. This compares exponents alone and ignores field redistribution, but it suggests that a failure criterion based on a small leakage step could count many more devices.

**Temperature.** If defect density has a rough activation energy of 0.3 eV, heating from 298 to 398 K raises it by a factor of 19. Early $F$ grows as its cube, by about $7\times10^3$.

## Guidance for the setting

- Define breakdown first, then check that the sampling law can produce every failure under that definition. If sideways paths matter, either plant them too and derive the weights again, or use a law that already produces them, such as a uniform raise.
- Compute $W$ and $S_2$ before sampling. If (9) is narrow enough, $W$ is already the answer.
- Otherwise, if $W\le1$, plant one path, tilt the density law by $p^n$, and count all complete paths in each device. The second moment is then at most $WF$, no larger than the value $F$ for unweighted sampling. When $W$ is well above 1, unweighted sampling can be the better choice.
- Use a uniform raise for small systems or as a cross-check. In the limit $Mp\ll1$, start at $q=n/M$, not at the density where failure becomes common. This rule was derived for fixed $p$. With a spread of densities, one $q$ for all devices gives enormous weights to the very rare devices with $p$ far above $q$, and in a large system the second moment becomes formally huge even when such devices add nothing noticeable to $F$. Drawing any device with $p>n/M$ at its own density, with weight one, avoids this.
- At very low density, take the error from (10). Since $1-1/X\ge1/2$ when $X\ge2$, the chance of such a draw is at most $2(1-F/W)\le2S_2/W$. In the example at 10 s this is about $10^{-3}$, so a short run can show no scatter at all without being free of error.

The full set of values is in the numerical output below. Its two values of the relative variance for an untilted density law were computed at a mean $p$ of $10^{-4}$, not at the density of the 10 s example.

## Calculated quantities

```
Strip: exact failure probability 0.12412
Strip: weighted estimate 0.12465 +- 0.00033
Strip: W without the factor 1/X 0.25532
Strip: mean p 0.15, paths 45, cells 15
Strip, all cells raised 0.02 to 0.2: exact 3.4173e-04
  weighted estimate 3.3336e-04 +- 3.9e-06
Strip: best raised density 0.2000, n/M 0.2000
Strip: its relative second moment 40.41
Oxide thickness 3.0 nm, cell 1.0 nm
Gate side 64 nm, voltage 3.0 V
Field 10.0 MV/cm
Columns 4096, cells 12288, directed paths 331776
Beta parameter a 4.0, growth exponent 0.5
Reference density 1.0e+18 cm^-3 at 1e+04 s
Weighted devices per time 2000
time s | density cm^-3 | W | F | relative error
1e+01 | 3.162e+16 | 1.9671e-08 | 1.9657e-08 | 5.2e-04
1e+02 | 1.000e+17 | 6.2203e-07 | 6.2063e-07 | 9.2e-04
1e+03 | 3.162e+17 | 1.9667e-05 | 1.9559e-05 | 1.7e-03
1e+04 | 1.000e+18 | 6.2161e-04 | 6.0934e-04 | 3.1e-03
1e+05 | 3.162e+18 | 1.9625e-02 | 1.8030e-02 | 7.4e-03
1e+06 | 1.000e+19 | 6.1744e-01 | 2.9213e-01 | 2.4e-02
Unweighted F at 1e+06 s: 0.2833 +- 0.0082
Weibull slope, first two times 1.4993
Weibull slope, last two times 1.2785
All entries below: time 10 s
Mean p 3.1623e-05, mean defects per device 0.389
E[p^3] 5.9291e-14, ratio to (mean p)^3 1.8750
Lower bound W-S2 1.96608e-08, upper bound W 1.96714e-08
Relative variance bound per draw 5.390e-04
Relative variance, density not tilted 3.199
  same from strip sampling 3.210
Chance of a failure among 1000000 transistors 0.0195
Draws for 1% error, unweighted 5.09e+11
Draws, best uniform raise at fixed p 4.16e+10
Draws, planted path and tilted density 5.4
Missed sideways paths, relative to F 9.29e-05
Open edges: path number ratio 0.9656
Thin spots per device that double F 0.194
Cell 0.75 nm, 4 layers: W ratio 2.80e-05
Mean number of pairs one cell short 2.202e-04
  ratio to F 1.12e+04
Barrier 3.1 eV, mass 0.5 electron masses
Tunnelling factor, 1 cell gap 8.59e-06
Tunnelling factor, full oxide 4.14e-12
Gap factor over full factor times columns 5.07e+02
Activation 0.3 eV, 298 K to 398 K:
  density factor 18.8, early F factor 6.62e+03
```
